**Student:** A negative $\mathrm{Li_{Zn}}$ acceptor in ZnO captures a hole at $T=0$. If its level moves one phonon energy deeper into the gap, does capture speed up?

**Lecturer:** That depends on $Q_0$. Take a model with one mode that both promotes and accepts, with mass-weighted coordinate $Q$ and the same $\omega$ in both states. The coupling is $W(Q-Q_0)$, and the golden-rule rate is proportional to $W^2|\langle p_f|Q-Q_0|0_i\rangle|^2$. Keep $W$, $\omega$ and the line-shape factor fixed. The minima are $Q_i$ and $Q_f=Q_i+D$, with $D>0$ and $S=\omega D^2/2\hbar$. Capture releases $p\hbar\omega$ between the minima.

**Student:** Why should $Q_0$ matter, if the overlap is the same?

**Lecturer:** The potentials differ by
$$V_f-V_i=-\omega^2D\,(Q-Q_c),\qquad Q_c-Q_i=\frac{\hbar(S-p)}{\omega D},$$
where $Q_c$ is their crossing. Both vibronic states have the same total energy, so $\langle p_f|H_f-H_i|0_i\rangle=0$. The kinetic terms cancel, which leaves $\langle p_f|Q-Q_c|0_i\rangle=0$. Hence
$$\langle p_f|Q-Q_0|0_i\rangle=(Q_c-Q_0)\langle p_f|0_i\rangle .$$
Since $Q_c-Q_f=-\hbar(S+p)/\omega D$, and displaced oscillators have a Poisson overlap,
$$|\langle p_f|Q-Q_0|0_i\rangle|^2=\frac{\hbar}{2\omega}\frac{(p\mp S)^2}{S}\,e^{-S}\frac{S^p}{p!},$$
with minus for $Q_0=Q_i$ and plus for $Q_0=Q_f$. For $p\neq S$ the two choices give rates in the ratio
$$A=\left(\frac{p+S}{p-S}\right)^2 .$$

**Student:** Now the deeper level. Assume $\hbar\omega=$ 40 meV, a level 0.6 eV above the valence band and $S=$ 20.

**Lecturer:** Then $p=$ 15, below $S$. Reason first: raising $p$ by one multiplies the squared overlap by $S/(p+1)$, which exceeds 1. The crossing moves towards $Q_i$ and away from $Q_f$.

**Student:** So for $Q_0=Q_f$ both factors grow and the rate rises. Doesn't the larger overlap win for $Q_0=Q_i$ too?

**Lecturer:** Calculate it. The overlap gains a factor 1.25, but the squared distance changes by 0.640. The rate is multiplied by 0.800, so it falls. For $Q_0=Q_f$ it is multiplied by 1.32.

**Student:** Opposite signs from one change! Suppose instead that the lattice displacement grows, so that $S$ becomes an assumed 25 at the original $p$. Does $A$ grow as well?

**Lecturer:** Let $r$ be the larger of $p$ and $S$ divided by the smaller. Then $A=[1+2/(r-1)]^2$, which falls as $r$ rises. Here $S$ moves further above $p$, so $A$ must fall.

**Student:** And electron capture by the neutral acceptor? It releases more energy, so I'd expect more ambiguity.

**Lecturer:** The two minima exchange roles, so $S$ stays at its original value. With a gap of 3.44 eV (compiled value, Miglio 2020), the release is 2.84 eV, or $p=$ 71. Now $p$ exceeds $S$, and $r$ rises from 1.33 to 3.55. Again $A$ must fall.

| Case | $p$ | $S$ | $A$ |
|---|---:|---:|---:|
| Original hole capture | 15 | 20 | 49.0 |
| Level one phonon deeper | 16 | 20 | 81.0 |
| Larger displacement | 15 | 25 | 16.0 |
| Electron capture | 71 | 20 | 3.18 |

**Student:** So the ambiguity follows the ratio of $p$ to $S$, rather than the energy released alone.

**Lecturer:** Yes. It grows as the crossing approaches the initial minimum, measured against $D$.